\section*{Fock exchange, orbital order and Jahn-Teller gaps in an eg plane}

\section*{Question}

A ferromagnetic square plane has two $e_g$ orbitals and one electron per site. Counting both spins this is quarter filling, and the bands are partly filled. Why does a hybrid functional turn this metal into an orbitally ordered insulator with a cooperative Jahn--Teller distortion, while a semilocal functional can leave it metallic on the same lattice?

\section*{The mechanism: what each energy term sees}

To order, the electron on each site must choose one orbital. Whether this pays depends on how the interaction energy changes with orbital polarization. Let $a$ be the $3z^2-r^2$ orbital and $b$ the $x^2-y^2$ orbital, both real. With the spin fixed and one electron per site, the local density matrix is
\begin{equation}
\rho=\tfrac12+\boldsymbol\tau\cdot\boldsymbol\sigma,\qquad |\boldsymbol\tau|\le\tfrac12 .
\end{equation}
Here $\tau_z$ measures the preference for $a$ over $b$, $\tau_x$ a real mixture and $\tau_y$ a complex one. At $\boldsymbol\tau=0$ the electron is spread evenly over both orbitals; at $|\boldsymbol\tau|=\frac12$ it occupies one.

Write $(ij|kl)$ for the Coulomb integral between the products $ij$ and $kl$, and set $U=(aa|aa)=(bb|bb)$, $U'=(aa|bb)$ and $J=(ab|ab)$. The electron density is
\begin{equation}
n(\mathbf r)=\tfrac12(a^2+b^2)+\tau_z(a^2-b^2)+2\tau_x ab .
\end{equation}
In cubic symmetry $(\tau_z,\tau_x)$ is a doublet, so neither linear terms nor a term $\tau_x\tau_z$ can appear in the energy to second order. Inserting the density into $\frac12\iint nn'/|\mathbf r-\mathbf r'|$ gives
\begin{align}
E_{\rm H}&=\tfrac14(U+U')+\tfrac12\left[(2U-2U')\tau_z^2+4J\tau_x^2\right]\nonumber\\
&=\tfrac14(U+U')+2J(\tau_x^2+\tau_z^2).
\end{align}
The last step uses the same symmetry: the quadratic form must be isotropic in the $xz$ plane, so $U-U'=2J$. The Hartree term therefore penalizes polarization. The penalty contains $J$ and not $U$ because the polarized part of the density carries no net charge.

Fock exchange acts on the full density matrix,
\begin{align}
\rho(\mathbf r,\mathbf r')={}&\tfrac12(aa'+bb')+\tau_z(aa'-bb')\nonumber\\
&+\tau_x(ab'+ba')\pm i\tau_y(ab'-ba'),
\end{align}
where a prime on an orbital means that it is taken at $\mathbf r'$; the sign of the last term does not matter. In $-\frac12\iint|\rho|^2/|\mathbf r-\mathbf r'|$ the squares of the three polarization terms give
\begin{align}
\tau_z^2:&\quad -\tfrac12(2U-2J)=-(U-J),\nonumber\\
\tau_x^2:&\quad -\tfrac12(2U'+2J)=-(U-J),\nonumber\\
\tau_y^2:&\quad -\tfrac12(2U'-2J)=-(U-3J).
\end{align}
The constant is $-\frac18(2U+2J)=-\frac14(U+J)$. Adding the Hartree energy,
\begin{equation}
E_{\rm H}+E_{\rm F}=(U-3J)\left(\tfrac14-|\boldsymbol\tau|^2\right).
\end{equation}
This explains the driving force. One electron in one orbital has no interaction with itself, and full Fock exchange makes the energy vanish at $|\boldsymbol\tau|=\frac12$. An electron shared between two orbitals in a metallic determinant pays for configurations in which the site holds two electrons. That cost is $(U-3J)/4$ per site at $\boldsymbol\tau=0$; polarization lowers it, and full polarization removes it.

A semilocal functional of the density and its gradient sees only the neutral change of shape in $n(\mathbf r)$. To leading order it contributes $-(S_x+S_c)(\tau_x^2+\tau_z^2)$, where $S_x$ and $S_c$ belong to exchange and correlation. It does not respond to $\tau_y$, which is absent from the density. How far $S_x+S_c$ cancels the Hartree penalty $2J$ is a question for numbers, answered below.

For a hybrid with Fock fraction $\alpha$, the electronic energy of in-plane polarization is $-I_{\rm el}(\tau_x^2+\tau_z^2)$ with
\begin{equation}
I_{\rm el}=w^2\left[\alpha(U-J)+(1-\alpha)S_x+S_c-2J\right].
\label{eq:coupling}
\end{equation}
Here $w$ is the $d$ weight of the band orbital; the Hartree and Fock energies are quadratic in the density matrix, hence $w^2$. The semilocal terms are quadratic only in $\boldsymbol\tau$; they are scaled in the same way, with $S_x$ and $S_c$ taken for one $e_g$ electron on the ion, although they depend on that charge. The dependence hardly matters beside the Fock term, but it matters for the small semilocal remainder, as shown below. Interactions on the ligands and exchange between sites are left out, and site charges are kept equal.

\section*{The metal that has to be destroyed}

An electron hops with amplitude $-t$ along a bond only through the orbital pointing along it, $3x^2-r^2$ or $3y^2-r^2$. Their projectors are $P_\gamma=\frac12(1+\mathbf n_\gamma\cdot\boldsymbol\sigma)$ with $\mathbf n_x=(-\frac{\sqrt3}2,0,-\frac12)$ and $\mathbf n_y=(\frac{\sqrt3}2,0,-\frac12)$. With unit lattice spacing,
\begin{equation}
h(\mathbf k)=-2t\left(\cos k_x\,P_x+\cos k_y\,P_y\right).
\end{equation}
The squared overlap of the two bond orbitals is $\frac12(1+\mathbf n_x\cdot\mathbf n_y)=\frac14$, so
\begin{equation}
\det h=4t^2\cos k_x\cos k_y\left(1-\tfrac14\right)=3t^2\cos k_x\cos k_y .
\end{equation}
Zero-energy states lie on the lines $k_x=\pm\pi/2$ and $k_y=\pm\pi/2$. For $\mathbf Q=(\pi,\pi)$ one has $h(\mathbf k+\mathbf Q)=-h(\mathbf k)$. At zero chemical potential the occupied projectors at $\mathbf k$ and $\mathbf k+\mathbf Q$ therefore add to the unit matrix. The local density matrix is $\frac12$ times the unit matrix, which means one electron per site and $\boldsymbol\tau=0$.

The same relation makes the Fermi lines perfectly nested: a state at zero energy has a partner at $\mathbf k+\mathbf Q$ with the same orbital vector. A staggered orbital field couples the two. On $k_x=\pm\pi/2$ the zero-energy vector is orthogonal to $3y^2-r^2$ and has pseudospin direction $-\mathbf n_y$. The matrix elements of $\sigma_x$, $\sigma_z$ and $\sigma_y$ have magnitudes $\frac{\sqrt3}2$, $\frac12$ and $0$, and the same holds on the other lines. For a field direction $(\nu_x,0,\nu_z)$ the squared elements average to $\frac34\nu_x^2+\frac14\nu_z^2$, so at weak coupling the favoured order is $\tau_x=\pm m$ on alternating sites. Neighbouring electrons then occupy $(a+b)/\sqrt2$ and $(a-b)/\sqrt2$ when $m=\frac12$.

\section*{Shared oxygens}

Each in-plane oxygen sits between two metal sites $i$ and $j$ and moves by $u$ along their bond. A spring of constant $K$ on either side gives the energy $2\times\frac12Ku^2$. Let $T_i=\mathbf n_\gamma\cdot\boldsymbol\tau_i$ be the polarization towards the bond orbital. An electron there pushes the oxygen away with force $gT_i$, and the neighbour pushes back:
\begin{equation}
E_{\rm bond}=Ku^2-g(T_i-T_j)u .
\end{equation}
Minimization gives $u=g(T_i-T_j)/(2K)$ and
\begin{equation}
E_{\rm bond}=-\frac{g^2}{4K}(T_i-T_j)^2 .
\end{equation}
The expanded square contains $+g^2T_iT_j/(2K)$, which makes neighbours choose different orbitals. This is the cooperative part of the Jahn--Teller effect. With the cell fixed, uniform order gains nothing, because each oxygen is pushed equally from both sides.

For $\tau_x=\pm m$ the difference is $|T_i-T_j|=\sqrt3m$. There are two bonds per site, so the gain is $-I_{\rm JT}m^2$ with
\begin{equation}
I_{\rm JT}=\frac{3g^2}{2K},\qquad |u|=\frac{\sqrt3\,g\,m}{2K}.
\end{equation}
For staggered $\tau_z$ the difference is only $m$ and the gain is one third as large. Lattice and Fermi lines thus favour the same pattern. Oxygens above and below the plane are omitted.

\section*{The gap formula}

The interaction energy per site is now $-Im^2$ with $I=I_{\rm el}+I_{\rm JT}$. Since $\tau_x$ is the expectation value of $\frac12\sigma_x$, the mean field on alternating sites is $\mp\Delta\sigma_x$ with $\Delta=Im$. In the space of $\mathbf k$ and $\mathbf k+\mathbf Q$, on which Pauli matrices $\eta$ act,
\begin{equation}
M=\eta_z h-\Delta\,\eta_x\sigma_x .
\end{equation}
Define $s=t(\cos k_x+\cos k_y)$ and $d=t(\cos k_x-\cos k_y)$. Then
\begin{equation}
h=-s+\tfrac{\sqrt3}2d\,\sigma_x+\tfrac12s\,\sigma_z .
\end{equation}
In $M^2$ the cross terms reduce to $-i\Delta\eta_y[h,\sigma_x]$, and $[\sigma_z,\sigma_x]=2i\sigma_y$. Hence
\begin{align}
M^2={}&\tfrac54s^2+\tfrac34d^2+\Delta^2\nonumber\\
&-2s\left(\tfrac{\sqrt3}2d\,\sigma_x+\tfrac12s\,\sigma_z\right)+\Delta s\,\eta_y\sigma_y .
\end{align}
The three matrices in the second line anticommute, so the square of that line is
\begin{equation}
4s^2R^2,\qquad R^2=\tfrac14\left(s^2+3d^2+\Delta^2\right).
\end{equation}
The scalar part equals $s^2+R^2+\frac34\Delta^2$. The eigenvalues of $M^2$ are therefore
\begin{equation}
E_\pm^2=(|s|\pm R)^2+\tfrac34\Delta^2 .
\end{equation}
Because $\eta_y$ anticommutes with $M$, the levels are $\pm E_+$ and $\pm E_-$, and the lower two are filled.

The smallest possible $E_-$ is $\frac{\sqrt3}2\Delta$, reached where $|s|=R$, that is, where $12t^2\cos k_x\cos k_y=\Delta^2$. Such points exist for $\Delta\le2\sqrt3\,t$, and then
\begin{equation}
E_{\rm gap}=\sqrt3\,\Delta=\sqrt3\,I\,m .
\label{eq:gap}
\end{equation}
For larger $\Delta$ the minimum of $R-|s|$ lies at $\mathbf k=0$, where $|s|=2t$ and $d=0$:
\begin{equation}
E_{\rm gap}=2\sqrt{\left(\sqrt{t^2+\Delta^2/4}-2t\right)^2+\tfrac34\Delta^2}.
\end{equation}
At strong coupling $m\to\frac12$ and this tends to $2\Delta-2t\simeq I-2t$: the local orbital splitting less the band broadening.

The order must sustain its own field. The filled levels have energy $e(\Delta)=-\frac12\langle E_++E_-\rangle$ per site, where the brackets average over the full Brillouin zone and the factor $\frac12$ corrects for counting $\mathbf k$ and $\mathbf k+\mathbf Q$ twice. The field multiplies $-2m$, so $m=-\frac12\,de/d\Delta$. With $\partial R/\partial\Delta=\Delta/(4R)$,
\begin{equation}
\frac1I=\frac m\Delta=\frac14\left\langle\sum_\pm\frac1{E_\pm}\left[\frac34\pm\frac{|s|\pm R}{4R}\right]\right\rangle .
\label{eq:self}
\end{equation}

At small $\Delta$ the average is dominated by $E_-\simeq\sqrt{\xi^2+\frac34\Delta^2}$ near the Fermi lines, where $|\xi|$ is the normal band energy. The second term in the bracket is proportional to $\xi$ there and gives no logarithm. Near $k_x=\pi/2$ the band energy is $-2t\cos k_x\,(1-\frac14)$, so the speed across the line is $\frac32t$. Four lines of length $2\pi$ give the density of states per site
\begin{equation}
N_0=\frac{4\cdot2\pi}{(2\pi)^2\,\frac32t}=\frac4{3\pi t}.
\end{equation}
The integral over $\xi$ on both sides of the line yields $2\ln(W/\Delta)$, with $W$ collecting the rest of the band. Thus
\begin{equation}
\frac1I\simeq\frac3{16}N_0\,2\ln\frac W\Delta=\frac1{2\pi t}\ln\frac W\Delta,
\end{equation}
\begin{equation}
\Delta\simeq W\,e^{-2\pi t/I}.
\label{eq:weak}
\end{equation}
Numerical quadrature of Eq.~\eqref{eq:self} at $\Delta=10^{-6}t$ fixes $W=8.72\,t$.

Equation~\eqref{eq:weak} limits the word ``metallic''. With perfect nesting, any positive $I$ gives a formal gap at zero temperature, but for $I\ll2\pi t$ it has no physical effect. For a semilocal functional with $I_{\rm el}<0$ and rigid oxygens the statement is stronger. The normal state minimizes the hopping energy, and polarization cannot lower the interaction energy: $\tau_x$ and $\tau_z$ raise it and $\tau_y$ leaves it unchanged. Within this mean field the normal state is then the minimum.

The formula also shows how exchange and lattice cooperate. Their couplings add inside $I$, which stands in the exponent. Exchange enlarges $m$, a larger $m$ displaces the oxygens further, and the displacement adds to the field that holds the order.

\section*{The numbers}

The interaction coefficients come from a free Mn$^{3+}$ ion, calculated with PBE in the def2-TZVP basis. Its orbitals were obtained with the four $d$ electrons spread evenly over the shell, then frozen in a $t_{2g}^3e_g^1$ density. The Coulomb integrals $U$ and $J$ are evaluated directly, and $S_x$ and $S_c$ come from second differences of the energies at $\tau_x=\pm0.1$. In hartree,
\begin{align}
&U=0.949,\quad J=0.0434,\quad U-J=0.906,\nonumber\\
&S_x=0.0753,\quad S_c=-0.0053,\quad 2J=0.0868 .
\end{align}
At $\tau_x=\pm0.5$ the sum $S_x+S_c$ is 0.0704 instead of 0.0701, so along $\tau_x$, the direction of the order studied here, the quadratic form holds well up to full polarization. PBE exchange and correlation recover about four fifths of the Hartree penalty, and a net penalty of 0.0168 remains. LDA leaves 0.0316. Both are small beside the Fock coefficient of 0.906. The last digits depend on basis and grid. With def2-QZVP, its $d$ shell uncontracted, and a finer integration grid, $U$ rises to 0.951, $J$ and $S_x$ move by 0.0001, the PBE penalty falls to 0.0165 and the LDA penalty to 0.0314; the PBE0 coupling below rises by 0.0003 hartree and its gap by about 0.01 eV.

The plane takes round model parameters: $t=0.02$ hartree, $w^2=0.5$, $K=0.1$ hartree/bohr$^2$ and $g=0.025$ hartree/bohr. The lattice coupling is
\begin{equation}
I_{\rm JT}=\frac{3(0.025)^2}{2(0.1)}=0.0094\ \text{hartree}.
\end{equation}

\subsection*{PBE}

Equation~\eqref{eq:coupling} with $\alpha=0$ gives
\begin{equation}
I_{\rm el}=0.5\,(0.0753-0.0053-0.0868)=-0.0084\ \text{hartree}.
\end{equation}
With rigid oxygens there is no order. Relaxed oxygens bring the sum to $I=0.0010$ hartree. The exponent in Eq.~\eqref{eq:weak} is then about $-126$ and $\Delta/t$ is of order $10^{-54}$, which is zero for any physical purpose. With the larger basis and finer grid $I$ is 0.0011 hartree, the exponent about $-110$ and $\Delta/t$ of order $10^{-47}$. Neither the size nor the sign of so small a remainder should be trusted. The LDA penalty would make it negative. Evaluating the Hartree and PBE terms with an $e_g$ charge $w=0.71$ on the ion, instead of scaling by $w^2$, gives $I_{\rm el}=-0.0064$ and $I=0.0030$ hartree; the exponent is then about $-42$, and the gap is still negligible (with the larger basis, $I_{\rm el}=-0.0062$ hartree and an exponent of about $-40$).

Two unrestricted mean-field runs in a two-site cell at a thermal energy of 0.001 hartree (316 K), started from random orbital states with the oxygens free to relax, both lost their polarization. Nor does the metal depend on perfect nesting. A third-neighbour hopping $t_3=0.05t$, equal for both orbitals, shifts the levels at $\mathbf k$ and $\mathbf k+\mathbf Q$ together by $-2t_3(\cos2k_x+\cos2k_y)$. Pairs at $\mathbf k$ and $\mathbf k+\mathbf Q$ then no longer all lie at the Fermi level, and the logarithm of the staggered response is cut off. One pair of warped lines stays nearly nested at $(\pi,\pi/2)$. For a wave vector $\mathbf q$, however, each bond term $(T_i-T_j)^2$ carries a factor $2(1-\cos q_\gamma)$, so at $(\pi,\pi/2)$ the lattice coupling is at most $0.79\,I_{\rm JT}=0.0074$ hartree. Added to $I_{\rm el}=-0.0084$ hartree this gives a total coupling of $-0.0010$ hartree there, and added to $-0.0064$ it gives $+0.0010$ hartree. The sign is thus uncertain, but a coupling of $0.05t$ is far too small to give order at any physical temperature. In a zero-temperature scan of staggered fields from $0.05t$ to $6t$, every ordered state lay above the metal, by at least $3\times10^{-5}$ hartree per site.

\subsection*{PBE0}

With $\alpha=0.25$,
\begin{align}
I_{\rm el}&=0.5\,(0.2265+0.0565-0.0053-0.0868)\nonumber\\
&=0.0955\ \text{hartree},
\end{align}
and relaxed oxygens raise $I$ to 0.1048 hartree, or $5.2t$. Numerical solution of Eq.~\eqref{eq:self} gives $m=0.438$. Then $\Delta=0.1048\times0.438=0.0459$ hartree $=2.30t$, below the limit $2\sqrt3\,t$, and Eq.~\eqref{eq:gap} gives
\begin{equation}
E_{\rm gap}=\sqrt3\times0.0459=0.0795\ \text{hartree}=2.16\ \text{eV}.
\end{equation}
The oxygens move by $\sqrt3(0.025)(0.438)/0.2=0.095$ bohr, or 0.050 \AA. Of four unrestricted runs from random states, the one of lowest energy has $\tau_x=\mp0.438$ on the two sublattices, in agreement with the assumed pattern. With $t_3=0.05t$ the ordered state at the same $\Delta$ lies 0.0087 hartree per site below the unpolarized metal and keeps a gap of 0.075 hartree.

With rigid oxygens the same staggered pattern still has a PBE0 gap of 0.0704 hartree, or 1.92 eV. In this example exchange creates the order and the lattice strengthens it. The lattice supplies only $I_{\rm JT}/I=9\%$ of the field $\Delta$.

\subsection*{Between the two, and where the contrast fails}

With relaxed oxygens and the same staggered $\tau_x$ pattern assumed, the zero-temperature results for other Fock fractions are:
\begin{center}
\begin{tabular}{cccc}
$\alpha$ & $I$ (hartree) & $m$ & gap (hartree)\\
0.05 & 0.022 & 0.025 & 0.0009\\
0.10 & 0.043 & 0.207 & 0.0152\\
0.15 & 0.063 & 0.341 & 0.0374\\
0.35 & 0.146 & 0.468 & 0.1186
\end{tabular}
\end{center}
From $\alpha=0.05$ to $0.10$ the coupling doubles and the gap grows sixteenfold, as the exponential in Eq.~\eqref{eq:weak} suggests. At larger fractions $m$ saturates towards $\frac12$ and the gap follows $I$ more nearly in proportion.

A stronger lattice coupling can open a gap without Fock exchange. For the PBE gap to equal 0.001 hartree with perfect nesting ($t_3=0$), $\Delta$ must be $0.029t$, and Eq.~\eqref{eq:weak} requires
\begin{equation}
I=\frac{2\pi(0.02)}{\ln(8.72/0.029)}=0.022\ \text{hartree}.
\end{equation}
This means $I_{\rm JT}=0.030$ hartree, or $g=0.045$ hartree/bohr, 1.8 times the value used here. This is a zero-temperature figure; at a thermal energy of 0.001 hartree the order sets in at $g\approx0.049$ hartree/bohr for $t_3=0$ and $0.051$ hartree/bohr for $t_3=0.05t$, about twice the value used here. The metallic result is therefore a property of a parameter range and not of semilocal functionals as such.

An imposed distortion is a different matter from a spontaneous one. If the oxygens are held at their PBE0 positions, they exert a field $I_{\rm JT}\times0.438=0.0041$ hartree in the PBE calculation as well. The electrons respond with $m=(\Delta/2\pi t)\ln(W/\Delta)$, and $\Delta=0.0041+I_{\rm el}m$ is solved by $\Delta\approx0.0032$ hartree. With perfect nesting the gap is then about 0.0056 hartree, or 0.15 eV. The third-neighbour shift varies by $4t_3$ along the Fermi lines, so $t_3=0.05t$ reduces the gap to about 0.0016 hartree and $t_3=0.1t$ closes it. This fragility belongs to the small shift of 0.05 \AA. For an imposed shift of 0.13 \AA, the size found in LaMnO$_3$, the same model gives a PBE gap of 0.015 hartree at $t_3=0$ and still 0.008 hartree at $t_3=0.1t$. PBE can thus show a gap in a distorted structure that, with these parameters, it would not produce by itself.

The example isolates a mechanism and does not predict the gap of a particular manganite. Frozen ionic orbitals, the omitted ligand interactions and intersite exchange, and the fixed ferromagnetic order all affect the values. The contrast itself rests on the gap between two scales: polarization changes the Fock energy by an amount set by $U$, whereas the Hartree and semilocal terms change by amounts of order $J$ and, in this ion, largely cancel.
